# Why the Lorentz Field Falsely Makes Water-Like Dipoles Ferroelectric: verification in Python

```python
"""Rigid dipoles: false Lorentz ferroelectric transition and Onsager's cure.

Result under test, with y = N mu^2/(9 eps0 k T):
  Lorentz field used as a torque: eps = (1+2y)/(1-y), pole at y = 1;
  Onsager, cavity field only:     (eps-1)(2 eps+1) = 9 y eps, no pole.
N: number density, mu: permanent moment, eps: relative permittivity,
s = N alpha/(3 eps0): reduced electronic polarizability,
p: mean cosine of the dipole angle, f: reaction-field factor.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

k_B, eps0 = const.k, const.epsilon_0
debye = 1e-21 / const.c
mu = 1.85 * debye
density = 1000.0                     # kg/m^3
molar_mass = 18.015e-3               # kg/mol
N = density * const.N_A / molar_mass
MV_cm = 1e8                          # V/m
nodes, weights = np.polynomial.legendre.leggauss(60)


def coupling(T, number_density=N):
    return number_density * mu**2 / (9 * eps0 * k_B * T)


def mean_cosine(x):
    """Boltzmann average of cos(theta) for energy -x kT cos(theta)."""
    boltz = weights * np.exp(x * nodes)
    return float(boltz @ nodes / boltz.sum())


def eps_lorentz(y):
    return (1 + 2 * y) / (1 - y)


def eps_onsager(y, e_inf=1.0):
    b = e_inf + y * (e_inf + 2)**2
    return (b + np.sqrt(b * b + 8 * e_inf**2)) / 4


# --- Lorentz closure: onset of order found by iterating the mean field
Tc = N * mu**2 / (9 * eps0 * k_B)
alpha_volume = 1.45e-30              # m^3, rough value for water
s = 4 * np.pi * N * alpha_volume / 3
Tc_polarizable = Tc / (1 - s)


def iterated_order(T, s_value):
    q = 1e-3                         # P/(N mu), small seed
    y = coupling(T)
    for _ in range(3000):
        q = mean_cosine(3 * y * q) + s_value * q
    return q


for s_value, T_onset in ((0.0, Tc), (s, Tc_polarizable)):
    assert iterated_order(0.99 * T_onset, s_value) > 0.05
    assert iterated_order(1.01 * T_onset, s_value) < 1e-6

# permittivity above the onset from the full orientation average
y_hot = coupling(1500.0)
e_small = 1e-4                       # mu E/(kT)
p_hot = brentq(lambda p: p - mean_cosine(e_small + 3 * y_hot * p),
               0, 0.1, xtol=1e-15)
assert abs(1 + 9 * y_hot * p_hot / e_small - eps_lorentz(y_hot)) < 1e-4


def false_order(T):
    y = coupling(T)
    return brentq(lambda p: p - mean_cosine(3 * y * p), 0.05, 1)


def free_energy(p, y):
    """Mean-field free energy per dipole in kT, zero at p = 0."""
    z = weights @ np.exp(3 * y * p * nodes) / 2
    return 1.5 * y * p**2 - np.log(z)


y300 = coupling(300.0)
p300 = false_order(300.0)
best = minimize_scalar(lambda p: free_energy(p, y300), bounds=(0, 1),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x - p300) < 1e-5 and best.fun < 0

# --- Cavity and reaction fields from a radial solution of Laplace's equation
def radial_solution(eps_out, inner_value, outer_value, half=4000):
    """phi = A/r^2 + C r inside a sphere of radius 1; returns A and C."""
    h = np.log(200.0) / half
    x = (np.arange(-half, half) + 0.5) * h
    eps = np.where(x < 0, 1.0, eps_out)
    face = 2 / (1 / eps[:-1] + 1 / eps[1:])
    flux = face * np.exp((x[:-1] + x[1:]) / 2) / h**2
    band = np.zeros((3, x.size))
    band[1, 0] = band[1, -1] = 1
    band[1, 1:-1] = -flux[:-1] - flux[1:] - 2 * eps[1:-1] * np.exp(x[1:-1])
    band[0, 2:] = flux[1:]
    band[2, :-2] = flux[:-1]
    r = np.exp(x)
    rhs = np.zeros(x.size)
    rhs[0], rhs[-1] = inner_value(r[0]), outer_value(r[-1])
    phi = solve_banded((1, 1), band, rhs)
    pick = [np.searchsorted(r, 0.5), np.searchsorted(r, 0.9)]
    basis = np.column_stack((r[pick]**-2, r[pick]))
    return np.linalg.solve(basis, phi[pick])


eps300 = eps_onsager(y300)
for medium in (2.5, eps300):
    _, slope = radial_solution(medium, lambda r: 0.0, lambda r: -r)
    assert abs(-slope - 3 * medium / (2 * medium + 1)) < 1e-4
    A, C = radial_solution(medium, lambda r: r**-2, lambda r: 0.0)
    assert abs(-C / A - 2 * (medium - 1) / (2 * medium + 1)) < 1e-4

# --- Lorentz field = cavity field + mean reaction field; dilute expansion
e, ys = sp.symbols("e y", positive=True)
cavity = 3 * e / (2 * e + 1)
mean_reaction = (e - 1) / 3 * 2 * (e - 1) / (2 * e + 1)
assert sp.simplify(cavity + mean_reaction - (e + 2) / 3) == 0
onsager_root = max(sp.solve((e - 1) * (2 * e + 1) - 9 * ys * e, e),
                   key=lambda root: float(root.subs(ys, 1)))
gap = sp.series(onsager_root - (1 + 2 * ys) / (1 - ys), ys, 0, 4).removeO()
assert sp.simplify(gap + 6 * ys**3) == 0

# --- Torque test: one dipole inside 26 explicit polarizable neighbours.
# Reduced units: 4 pi eps0 = 1, spacing = 1, moment = 1.
def dipole_tensor(r):
    d = np.linalg.norm(r)
    return (3 * np.outer(r, r) / d**2 - np.eye(3)) / d**3


neighbours = [np.array(v, float) for v in
              itertools.product((-1, 0, 1), repeat=3) if any(v)]


def response_matrix(sites, alphas):
    n = len(sites)
    M = np.zeros((3 * n, 3 * n))
    for i in range(n):
        for j in range(n):
            block = (np.eye(3) / alphas[i] if i == j
                     else -dipole_tensor(sites[i] - sites[j]))
            M[3*i:3*i+3, 3*j:3*j+3] = block
    assert np.linalg.eigvalsh(M)[0] > 0
    return np.linalg.inv(M)


alpha_site, kT_cluster = 0.05, 0.1
field = np.array([0.0, 0.0, 0.02])
to_sites = np.vstack([dipole_tensor(r) for r in neighbours])
inverse = response_matrix(neighbours, [alpha_site] * 26)
f_cluster = (to_sites.T @ inverse @ to_sites)[2, 2]
G_cluster = (field + to_sites.T @ inverse @ np.tile(field, 26))[2]


def cluster_order(alpha_centre):
    """Mean cosine from the total energy, induced moments relaxed."""
    sites, alphas, source = list(neighbours), [alpha_site] * 26, to_sites
    if alpha_centre > 0:
        sites = sites + [np.zeros(3)]
        alphas = alphas + [alpha_centre]
        source = np.vstack((to_sites, np.zeros((3, 3))))
    inv = response_matrix(sites, alphas)
    total = moment = 0.0
    cosines, w = np.polynomial.legendre.leggauss(24)
    for c, wc in zip(cosines, w):
        for angle in 2 * np.pi * (np.arange(12) + 0.3) / 12:
            sine = np.sqrt(1 - c * c)
            u = np.array([sine * np.cos(angle), sine * np.sin(angle), c])
            b = np.tile(field, len(sites)) + source @ u
            energy = -u @ field - b @ inv @ b / 2
            boltz = wc * np.exp(-energy / kT_cluster)
            total += boltz
            moment += boltz * c
    return moment / total


true_order = cluster_order(0.0)
torque_free = mean_cosine(G_cluster / kT_cluster)
naive_order = brentq(lambda p: p - mean_cosine(
    (G_cluster + f_cluster * p) / kT_cluster), 0, 1)
assert abs(true_order - torque_free) < 1e-8
assert naive_order > 5 * true_order
alpha_c = 0.1
enhanced = G_cluster / (1 - f_cluster * alpha_c) / kT_cluster
assert abs(cluster_order(alpha_c) - mean_cosine(enhanced)) < 1e-8

# --- Onsager permittivity from self-consistent fields, with polarizability
def eps_self_consistent(y, s_value):
    def mismatch(eps):
        G = 3 * eps / (2 * eps + 1)
        gain = 1 / (1 - s_value * 2 * (eps - 1) / (2 * eps + 1))
        return eps - 1 - G * (3 * s_value * gain + 3 * y * gain**2)
    g_max = 1 / (1 - s_value)
    top = 2 + 4.5 * (s_value * g_max + y * g_max**2)
    return brentq(mismatch, 1.0, top, xtol=1e-12)


eps_inf = (1 + 2 * s) / (1 - s)
scan = []
for T in np.geomspace(1.0, 5000.0, 80):
    y = coupling(T)
    rigid = eps_self_consistent(y, 0.0)
    scan.append(rigid)
    assert abs(rigid / eps_onsager(y) - 1) < 1e-9
    assert rigid - 1 < 4.5 * y
    polar = eps_self_consistent(y, s)
    assert abs(polar / eps_onsager(y, eps_inf) - 1) < 1e-9
assert np.all(np.diff(scan) < 0)
assert abs(scan[0] / (4.5 * coupling(1.0)) - 1) < 0.01

# --- Worked example
print(f"dipole moment: {mu/debye:.2f} D = {mu:.4e} C m")
print(f"mass density: {density/1000:.2f} g/cm3")
print(f"number density: {N*1e-27:.2f} nm^-3")
print(f"cavity radius: {(3/(4*np.pi*N))**(1/3)*1e9:.4f} nm")
print(f"false Lorentz Tc: {Tc:.1f} K")
for T in (300.0, 673.0, Tc, 1500.0):
    y = coupling(T)
    lor = "pole" if abs(y - 1) < 1e-9 else f"{eps_lorentz(y):.3f}"
    print(f"T={T:.1f} K: y={y:.4f}, eps Lorentz={lor}, "
          f"Onsager={eps_onsager(y):.3f}")
for T in (300.0, 673.0):
    p = false_order(T)
    print(f"false order at {T:.0f} K: p={p:.4f}, "
          f"P={N*mu*p*100:.2f} uC/cm2")
print(f"full alignment N mu: {N*mu*100:.2f} uC/cm2")
print(f"false free-energy gain, 300 K: {-free_energy(p300, y300):.3f} kT")

E = 1.0 * MV_cm
G = 3 * eps300 / (2 * eps300 + 1) * E
f = N / (3 * eps0) * 2 * (eps300 - 1) / (2 * eps300 + 1)
R_mean = f * eps0 * (eps300 - 1) * E / N
L_field = E + (eps300 - 1) * E / 3
assert abs((G + R_mean) / L_field - 1) < 1e-12
print(f"macroscopic field: {E/MV_cm:.2f} MV/cm")
print(f"Lorentz field, 300 K, Onsager eps: {L_field/MV_cm:.3f} MV/cm")
print(f"  cavity part (turns dipole): {G/MV_cm:.3f} MV/cm")
print(f"  mean reaction part (no torque): {R_mean/MV_cm:.3f} MV/cm")
print(f"  torque-free share: {100*R_mean/L_field:.1f} %")
print(f"mean reaction field f mu, dipole held fixed: {f*mu/MV_cm:.1f} MV/cm")

print(f"cluster: f={f_cluster:.4f}, G={G_cluster:.5f}, "
      f"kT={kT_cluster:.2f} (reduced)")
print(f"cluster applied field: {field[2]:.3f} (reduced)")
print(f"cluster site polarizability: {alpha_site:.3f} (reduced)")
print(f"cluster mean cosine, total energy: {true_order:.6f}")
print(f"cluster mean cosine, cavity field only: {torque_free:.6f}")
print(f"cluster mean cosine, false closure: {naive_order:.6f}")

fraction = 0.02
y_dilute = coupling(300.0, fraction * N)
print(f"dilute case: {100*fraction:.0f} % of liquid density, 300 K")
print(f"  y={y_dilute:.5f}, false Tc={fraction*Tc:.1f} K")
print(f"  eps Lorentz={eps_lorentz(y_dilute):.5f}, "
      f"Onsager={eps_onsager(y_dilute):.5f}")
print(f"  leading difference -6y^3: {-6*y_dilute**3:.5f}")

eps_polar = eps_onsager(y300, eps_inf)
eps_rough = 80.0                     # rough room-temperature water
kirkwood = ((eps_rough - eps_inf) * (2 * eps_rough + eps_inf)
            / (eps_rough * (eps_inf + 2)**2) / y300)
x_sat = mu * G / (k_B * 300.0)
saturation = 1 - mean_cosine(x_sat) / (x_sat / 3)
print(f"polarizability volume (rough): {alpha_volume*1e30:.2f} A^3")
print(f"s={s:.4f}, eps_inf={eps_inf:.3f}")
print(f"false Tc with polarizability: {Tc_polarizable:.0f} K")
print(f"Onsager eps, polarizable, 300 K: {eps_polar:.2f}")
print(f"rough water eps taken: {eps_rough:.0f}")
print(f"Kirkwood factor needed: {kirkwood:.1f}")
print(f"mu G/kT at 1 MV/cm, 300 K: {x_sat:.3f}")
print(f"saturation loss of orientation, rigid dipoles: {100*saturation:.2f} %")
print("tests ok")
```

Output:

```
dipole moment: 1.85 D = 6.1709e-30 C m
mass density: 1.00 g/cm3
number density: 33.43 nm^-3
cavity radius: 0.1926 nm
false Lorentz Tc: 1157.0 K
T=300.0 K: y=3.8568, eps Lorentz=-3.050, Onsager=17.883
T=673.0 K: y=1.7192, eps Lorentz=-6.171, Onsager=8.297
T=1157.0 K: y=1.0000, eps Lorentz=pole, Onsager=5.098
T=1500.0 K: y=0.7714, eps Lorentz=11.121, Onsager=4.093
false order at 300 K: p=0.9044, P=18.66 uC/cm2
false order at 673 K: p=0.7384, P=15.23 uC/cm2
full alignment N mu: 20.63 uC/cm2
false free-energy gain, 300 K: 2.691 kT
macroscopic field: 1.00 MV/cm
Lorentz field, 300 K, Onsager eps: 6.628 MV/cm
  cavity part (turns dipole): 1.459 MV/cm
  mean reaction part (no torque): 5.169 MV/cm
  torque-free share: 78.0 %
mean reaction field f mu, dipole held fixed: 71.3 MV/cm
cluster: f=0.7158, G=0.01916, kT=0.10 (reduced)
cluster applied field: 0.020 (reduced)
cluster site polarizability: 0.050 (reduced)
cluster mean cosine, total energy: 0.063720
cluster mean cosine, cavity field only: 0.063720
cluster mean cosine, false closure: 0.838563
dilute case: 2 % of liquid density, 300 K
  y=0.07714, false Tc=23.1 K
  eps Lorentz=1.25075, Onsager=1.24781
  leading difference -6y^3: -0.00275
polarizability volume (rough): 1.45 A^3
s=0.2030, eps_inf=1.764
false Tc with polarizability: 1452 K
Onsager eps, polarizable, 300 K: 28.26
rough water eps taken: 80
Kirkwood factor needed: 2.9
mu G/kT at 1 MV/cm, 300 K: 0.217
saturation loss of orientation, rigid dipoles: 0.31 %
tests ok
```
